Solving the surface potential under a silica–hafnia gate on p-type silicon

**What a loose setting costs**

A calculation of a gated silicon surface must divide the gate bias between the insulators and the silicon. The electron density depends exponentially on the silicon's share, so a modest error there ruins the charge. For 0.8 nm of silica and 2.5 nm of hafnia at 1.6 V above flat band, the surface potential is 1.059 V. A guess of 1.134 V, only 75 mV too high, gives about four times the correct charge.

A second failure is quieter. Capacitance is often obtained by subtracting charges at two nearby biases. Suppose each solve stops when the voltages balance to 0.2 mV, and the biases lie 1 mV either side of this working point. The capacitance may then be wrong by almost a fifth of the dielectric capacitance. It can then appear to exceed that capacitance, which the model forbids.

The setting that controls both is the surface-potential solver: its starting interval, its rule for accepting a step, and its stopping tolerance.

**The equation being solved**

Let V be the gate bias minus the flat-band voltage, which is held constant, and ψ the potential of the silicon surface relative to the neutral bulk. The gate is an ideal metal. The dielectrics are linear, leak no current and hold no charge, and the interface has no traps. Let D be the displacement pointing from gate to silicon. By Gauss's law D is also the gate charge per area. It is the same in both layers, so the voltage across them is

D t_S/ε_S + D t_H/ε_H = D/C_st,

where t is thickness, ε permittivity, and S and H denote silica and hafnia. Thus

1/C_st = t_S/ε_S + t_H/ε_H.

The equivalent oxide thickness (EOT) is the silica thickness with this capacitance, EOT = ε_S/C_st. With relative permittivities 3.9 and 20,

EOT = 0.8 + 2.5 × 3.9/20 = 1.2875 nm,

and C_st = 2.682 μF/cm². Adding the silicon's share of the voltage gives

g(ψ) = ψ + D(ψ)/C_st − V = 0.

The function D(ψ) comes from Poisson's equation. Let φ(z) be the potential at depth z, v_t = kT/q the thermal voltage, and p0 and n0 the bulk hole and electron densities. For Boltzmann statistics and fully ionized acceptors of density N_A, the charge density is

ρ = q[p0 exp(−φ/v_t) − n0 exp(φ/v_t) − N_A].

Bulk neutrality requires N_A = p0 − n0, so

ρ = q[p0(exp(−φ/v_t) − 1) − n0(exp(φ/v_t) − 1)].

Multiply ε_s φ″ = −ρ by φ′. The left side becomes the derivative of ε_s(φ′)²/2. Integrate from the surface, where φ = ψ, to the bulk, where φ and φ′ vanish:

−ε_s E²/2 = −∫ from ψ to 0 of ρ dφ = ∫ from 0 to ψ of ρ dφ.

Here E = −φ′(0) is the surface field. With u = ψ/v_t, the integral gives

D² = (ε_s E)² = 2ε_s kT H(u),

H(u) = p0(e^(−u) + u − 1) + n0(e^u − u − 1).

Because e^x ≥ 1 + x, with equality only at x = 0, H is positive away from flat band. The field therefore cannot vanish before the potential does, and φ decays monotonically into the bulk. A positive ψ means a field pointing into the silicon, which fixes the sign:

D = sgn(u) √(2ε_s kT H).

**Why there is one root, and why capacitance has a ceiling**

Differentiate D² with respect to ψ, using du/dψ = 1/v_t and kT/v_t = q:

2D dD/dψ = 2qε_s H′(u),

C_s = dD/dψ = qε_s[p0(1 − e^(−u)) + n0(e^u − 1)]/D.

Numerator and denominator have the same sign, so C_s is positive. At flat band both vanish, but there H ≈ (p0 + n0)u²/2, hence D ≈ u√(ε_s kT(p0 + n0)), and the limit is finite:

C_s(0) = √(ε_s q(p0 + n0)/v_t).

Therefore

g′(ψ) = 1 + C_s/C_st > 1.

At the ends of the interval from 0 to V, g(0) = −V and g(V) = D(V)/C_st. These have opposite signs for V ≠ 0, so there is a root between them; since g increases, there is no other.

For the low-frequency capacitance, let the bias change so slowly that both carriers stay in equilibrium. Differentiating the root equation with respect to V gives

(1 + C_s/C_st) dψ/dV = 1.

The gate charge is D, so

C_LF = dD/dV = C_s dψ/dV = C_st C_s/(C_st + C_s).

The shortfall from the dielectric value is

1 − C_LF/C_st = C_st/(C_st + C_s) > 0.

Part of every bias increment is spent bending the silicon bands, and only the rest charges the dielectric. The same holds for finite steps: ΔD = C_st(ΔV − Δψ), and Δψ > 0 when ΔV > 0. A difference quotient of correctly solved charges therefore also stays below C_st.

The condition to watch is C_s > 0. It is not peculiar to Boltzmann statistics. For any local equilibrium charge density, D²/(2ε_s) = −∫ρ dφ from 0 to ψ, so C_s = −ε_s ρ(ψ)/D. If electron density rises and hole density falls with potential, ρ has the sign opposite to ψ and C_s is positive. The other condition is C_st > 0: with a negative stack capacitance, g′ could vanish and a unique root would no longer be assured.

**Choosing the starting interval**

The interval from 0 to V is safe but can be wasteful. Far above the root in inversion, D varies as exp(ψ/2v_t), so D/C_st dominates g and g′ ≈ g/(2v_t). A Newton step is then

g/g′ ≈ 2v_t,

about 52 mV at 300 K, however large the residual. The method walks down the exponential, reducing the residual by a factor e each time.

A better end point follows from what the dielectric can support. Take V > 0. At the root ψ ≥ 0, so D ≤ C_st V. Dropping the non-negative hole term from H gives

e^u − 1 − u ≤ (C_st V)²/(2ε_s kT n0).

Next, e^u/2 ≥ u for every u, because e^u/2 − u has its minimum, 1 − ln 2, at u = ln 2. Hence e^u − 1 − u ≥ e^u/2 − 1, and

e^u ≤ 2 + (C_st V)²/(ε_s kT n0).

For V < 0 the argument is the same with −u in place of u and p0 in place of n0. Writing c0 for n0 at positive V and p0 at negative V,

|ψ| ≤ v_t ln[2 + (C_st V)²/(ε_s kT c0)].

Use the smaller of this value and |V| as the outer end, and start there. This bound rests on the Boltzmann form of H. A charge model that stores less charge at a given ψ can put the root beyond it. For the stack above with Fermi–Dirac statistics this happens below about −0.82 V and above about 2.1 V: at −1 V the bound is 0.223 V and the root is 0.237 V in magnitude. With any other charge model, check that g has the sign of V at the outer end, and fall back to V if it does not.

**Choosing the step rule**

After each evaluation, replace the upper end of the interval by the trial if g > 0, and the lower end otherwise. Then propose the Newton point

ψ_new = ψ − g/(1 + C_s/C_st).

Accept it if it lies strictly inside the interval and the latest residual is at most half the one before; for the first step only the interval condition applies. Otherwise take the midpoint.

This rule converges at any bias, provided the starting interval contains the root. Suppose midpoints are taken infinitely often. Each one halves the interval at least, the interval shrinks onto the root, and the residual tends to zero by continuity. Suppose instead that midpoints stop after some step. Every later Newton step was accepted because the residual had halved, so the residual again tends to zero. Near the root, where Newton's method converges quadratically, the halving condition does not hinder it.

One numerical detail matters near flat band. The combination e^u − 1 − u is about u²/2. At u = 10⁻⁴ that is 5×10⁻⁹, while subtracting numbers near one leaves rounding errors of order 10⁻¹⁶, a relative error of order 10⁻⁸. The series u²/2 + u³/6 + … avoids the loss.

**Choosing the tolerance**

Let ψ* be the root and D* its charge. Subtracting g(ψ*) = 0 from g(ψ) gives

g(ψ) = (ψ − ψ*) + (D − D*)/C_st.

Since D increases with ψ, the two terms have the same sign. Neither can exceed the sum in magnitude:

|ψ − ψ*| ≤ |g|,  |D − D*| ≤ C_st|g|.

The residual, in volts, is thus a bound on the potential error, and needs no estimate of the slope. A small change between successive trials offers no such bound for a general step rule.

For capacitance from charges at V ± δ, each solved to residual τ, the two charge errors add at worst to 2C_st τ. Division by 2δ gives

solver error in C ≤ C_st τ/δ.

With δ = 1 mV and τ = 0.2 mV this bound is 0.20 C_st, while the true shortfall at 1.6 V is only 0.091 C_st. A false violation can indeed occur. A trial with residual r satisfies ψ + D/C_st = V + r, so it is the exact root for bias V + r. Residuals of +τ at the upper bias and −τ at the lower one therefore stretch the bias step by the factor 1 + τ/δ, and the quotient becomes about 0.909 × 1.2 = 1.09 C_st. This worst case needs residuals of opposite sign. Bisection produces them and reaches 1.07 C_st between 1.55 and 1.65 V. Started from the tighter interval derived above, the Newton rule keeps its error near 0.0005 C_st over that range, but this is luck of the range and the start: the error reaches about 0.09 C_st near 1.43 V, and about 0.09 C_st near 1.60 V when the iteration starts from V. Choose τ/δ well below the shortfall to be resolved. In depletion the bound is pessimistic: by the same argument the solver error is at most about C_LF τ/δ, so τ = 10⁻⁶ V and δ = 1 mV give 0.1% of C_LF. The finite spacing δ adds its own curvature error, which a tighter τ does not remove. Where C_s is available, the series formula avoids the subtraction.

**The iteration in numbers**

The silicon has relative permittivity 11.7, 3×10¹⁷ acceptors per cm³ and T = 300 K. Its rough band parameters give n0 = 386 cm⁻³, and v_t = 0.025852 V. At V = 1.6 V the interval bound is, in SI units,

C_st V = 0.02682 × 1.6 = 0.04291 C/m²,

ε_s kT n0 = 1.036×10⁻¹⁰ × 4.142×10⁻²¹ × 3.857×10⁸ = 1.655×10⁻²²,

|ψ| ≤ 0.025852 × ln(1.113×10¹⁹) = 1.1338 V.

There the residual is 1.800 V. The dielectric term is D/C_st = 1.800 + 1.6 − 1.134 = 2.266 V, and in inversion C_s ≈ D/(2v_t), so

g′ ≈ 1 + 2.266/0.0517 = 44.8.

The predicted step is 1.800/44.8 = 0.040 V, as in the printed iteration, which moves to 1.0935 V. Six Newton steps reach 1.05853 V, with a final residual near 2×10⁻¹⁵ V against a tolerance of 10⁻¹² V. No midpoint is needed here.

Starting from 1.6 V takes 16 evaluations instead of 7. The extra nine match the exponential walk: (1.6 − 1.134)/0.0517 = 9.0. Bisection alone takes 43.

The solver was also tested on 400 random cases: silica 0.4–2 nm, hafnia 1–6 nm, acceptors from 10¹⁵ to about 3×10¹⁸ cm⁻³, 250–400 K, and V from −3 to 3 V. These ranges test the solver, not the physics: roughly a fifth of such cases exceed 10 MV/cm in the silica and about 70% have a Boltzmann surface carrier density above the band's effective density of states (about 80% have the Fermi level within 3kT of the band edge or inside the band). At most nine evaluations were needed. Every trial obeyed the potential error bound, judged against a separate root finder with an allowance of 10⁻¹² V. Charge differences over ±1 mV gave a largest C_LF/C_st of 0.984.

**Reading the capacitance curve**

*Accumulation.* Let w = −u be large. The hole term dominates H, and since qε_s = D²/(2v_t H),

C_s = (|D|/2v_t)(e^w − 1)/(e^w − w − 1).

The last fraction tends to one. Inserting |D| = C_st|V − ψ| gives

1 − C_LF/C_st → 2v_t/(|V − ψ| + 2v_t).

Within Boltzmann statistics the shortfall closes only as the inverse of the dielectric voltage. At V = −1 V, ψ = −0.194 V, and the law gives 0.0517/(0.806 + 0.0517) = 0.0603. A finite-volume solution of Poisson's equation, with both dielectrics and the silicon resolved, gives 0.0601. The neglected fraction explains the difference: for w = 7.5 it raises C_s by 0.4%. This agreement concerns the Boltzmann model only. The surface hole density here, p0 e^w, is about 20 times the valence-band effective density of states, 2.7×10¹⁹ cm⁻³. With Fermi–Dirac statistics ψ = −0.237 V and the shortfall is 0.132, more than twice the law, and it is still 0.117 at V = −1.5 V, where the silica field of 9.3 MV/cm already nears the rough breakdown value of 10 MV/cm.

*Depletion.* When holes have left the surface and electrons are still few, H′ ≈ p0 ≈ N_A and C_s ≈ qε_s N_A/D = ε_s/W, where W = D/(qN_A) is the depleted width. At V = 0.8 V, D = 0.2597 μC/cm², so W = 54 nm and C_s = 0.192 μF/cm². In series with the stack,

C_LF = 0.192 × 2.682/(0.192 + 2.682) = 0.179 μF/cm²,

as found from the full expression. The computed minimum is 0.173 μF/cm² near V = 0.885 V.

*Inversion.* At 1.6 V the Boltzmann surface density is n0 e^u = 2.3×10²⁰ cm⁻³. This gives C_s = 26.8 μF/cm² and

C_LF = 26.8 × 2.682/(26.8 + 2.682) = 2.44 μF/cm²,

or 0.909 C_st. Reading this as a pure dielectric capacitance would give a thickness of 1.2875/0.909 = 1.42 nm, too large by 0.13 nm.

At eight biases from −1 to 1.6 V, the finite-volume solution was tested against the algorithm. The surface potentials differ by at most 3×10⁻⁷ V and the capacitances by at most 0.027% of the finite-volume value.

**When a tighter tolerance will not help**

The following corrections use the same stack at V = 1.6 V unless another bias is stated. They dwarf a solver error of 10⁻¹² V.

*Degeneracy.* The surface density above is eight times the conduction-band effective density of states, 2.8×10¹⁹ cm⁻³, so Boltzmann statistics fail. Fermi–Dirac statistics raise ψ to 1.08 V and lower C_LF to 2.27 μF/cm², 7% below the Boltzmann value. The ceiling remains, with C_LF/C_st = 0.85. For capacitance in strong inversion or accumulation, select Fermi–Dirac statistics before refining the tolerance, and recheck the starting interval: at −1 V the Boltzmann interval excludes the Fermi–Dirac root, and the step rule stalls at its end with a residual of 0.10 V.

*Quantum confinement.* Electrons held against the oxide by a mean field F occupy a nearly triangular well. For its lowest level E0 the virial theorem gives 2⟨T⟩ = qF⟨z⟩, where T is now the kinetic energy. Since E0 = ⟨T⟩ + qF⟨z⟩, the mean depth is

⟨z⟩ = 2E0/(3qF).

With the heavy longitudinal silicon mass, which applies to the two lowest valleys at a (100) surface, E0 = 0.157 eV and F = 0.0852 V/nm, so ⟨z⟩ = 1.23 nm against 0.50 nm classically. Scaled by 3.9/11.7, the shift equals 0.24 nm of silica, 19% of the EOT. This is a one-level size estimate from mean depths, not a differential capacitance, and should not simply be added to the degeneracy correction. It is on the low side. In a self-consistent Schrödinger–Poisson treatment of a (100) surface with a hard wall, all six valleys and Fermi occupation, only about 70% of the electrons are in the lowest level, the mean depth is 1.7 nm, and C_LF/C_st is 0.72. That is 0.37 nm of silica beyond the Boltzmann value, degeneracy included; a (111) surface gives about 0.5 nm. The proof above assumes a local charge density; a quantum charge model needs its own check that charge rises with ψ, and its own interval: the self-consistent (100) surface potential at 1.6 V is 1.18 V, beyond the 1.134 V bound.

*Traps.* Interface states that follow the signal add a capacitance qD_it in parallel with C_s, where D_it is their density per area and per electronvolt. It is positive, so the ceiling stands for states at the silicon surface. Traps at the hafnia–silica boundary lie outside the model: if they follow the signal they bypass the silica, and at 1.6 V more than about 4×10¹² cm⁻² eV⁻¹ of them (6×10¹² with Fermi–Dirac statistics) would lift the capacitance above C_st. A density of 10¹¹ cm⁻² eV⁻¹ adds 0.016 μF/cm² and, at the surface potential of the minimum, raises C_LF from 0.173 to 0.187 μF/cm², or 8%.

*Ionization.* With an isolated acceptor level 45 meV above the valence band and degeneracy factor 4, only about 83% of the bulk acceptors are ionized at this doping. At the same V this changes C_LF by about −1% at flat band, +9% at 1.0 V on the steep rise, and +0.1% at 1.6 V. Most of the 9% is a shift of reference: the bulk Fermi level moves and the flat-band voltage rises by about 5 mV. At the same gate voltage the changes are about +1.6%, +0.8% and below 0.01%.

*Temperature.* At 358 K and the same V, the Boltzmann C_LF is 2.42 μF/cm², 0.8% lower than at 300 K; with Fermi–Dirac statistics the drop is only about 0.2%. The same V is not the same gate voltage: with the gate work function and the electron affinity held fixed, the flat-band voltage rises by about 46 mV, and at the same gate voltage the drops are about 1.7% and 0.8%.

*Leakage.* A WKB estimate with rough barriers and masses gives a tunnelling exponent of 20.5 and a current of order 0.05 A/cm². An error of two in the exponent changes this sevenfold. The charging current at a ramp of 0.1 V/s is C_LF × 0.1 V/s = 2.4×10⁻⁷ A/cm², some 10⁵ times smaller. In this estimate such a slow ramp would measure leakage, not capacitance.

**Beside a real gate**

The layers resemble a hafnia-based logic-transistor gate, although advanced gates commonly have an EOT near or below 1 nm, so this one is somewhat thick. The permittivities, doping and band parameters are rough typical values; real hafnia films vary with phase and processing. The computed fields are 4.2 MV/cm in silica and 0.8 MV/cm in hafnia, below rough breakdown values of 10 and 4 MV/cm. Of the charge-model corrections estimated above for inversion, quantum confinement appears the largest, at about 0.24 nm of equivalent thickness in the one-level estimate and nearer 0.4 nm, together with degeneracy, when treated self-consistently for a (100) surface. Equilibrium also needs a supply of electrons, such as connected source and drain contacts, that keeps pace with both signal and leakage.

For such a stack, start from the tighter interval when the statistics are Boltzmann (with any other charge model, first confirm that it brackets the root, or use 0 to V), stop on the residual in volts, and set τ/δ from the capacitance shortfall you need to resolve. A computed C_LF above C_st within the stated conditions signals a numerical or sign error. A value below C_st does not by itself validate the charge model. The numerical output lists the full iteration and bias sweep.

Numbers as computed

```
SiO2: 0.8 nm, k = 3.9; HfO2: 2.5 nm, k = 20.0
Si: k = 11.7, acceptors = 3.0e+17 cm^-3, T = 300 K
Nc = 2.80e+19, Nv = 2.70e+19 cm^-3, gap = 1.12 eV
n_i = 1.076e+10, n0 = 3.857e+02 cm^-3
thermal voltage = 0.025852 V
EOT = 1.2875 nm, C_stack = 2.6820 uF/cm^2
Iteration at V = 1.6 V: trial, psi (V), residual (V), step
   0 1.1337644447  1.800e+00 start
   1 1.0934993117  5.391e-01 Newton
   2 1.0677733195  1.105e-01 Newton
   3 1.0592759678  8.212e-03 Newton
   4 1.0585378143  5.543e-05 Newton
   5 1.0585327636  2.571e-09 Newton
   6 1.0585327634 -1.776e-15 Newton
evaluations: tight 7, loose 16, bisection 43
V (V), psi (V), gate charge (uC/cm^2), C_LF (uF/cm^2), C_LF/C_stack
  -1.00 -0.19411 -2.1614 2.5210 0.9399
  -0.50 -0.15120 -0.9355 2.3409 0.8728
   0.00  0.00000  0.0000 0.9146 0.3410
   0.40  0.33462  0.1754 0.2568 0.0957
   0.80  0.70316  0.2597 0.1791 0.0668
   1.00  0.88890  0.2980 0.3105 0.1158
   1.30  1.02060  0.7494 2.1922 0.8174
   1.60  1.05853  1.4522 2.4377 0.9089
largest mesh difference: psi 3.0e-07 V, C relative 2.7e-04
gap 1-C/C_stack at -1 V: mesh 0.06006, law 0.06029
random cases: 400, most evaluations 9, largest C/C_stack 0.98445
minimum C_LF = 0.1727 uF/cm^2 at V = 0.885 V
Neglected effects (at V = 1.6 V unless stated):
Fermi-Dirac: psi = 1.0805 V, C = 2.2706 uF/cm^2, C/C_stack = 0.8466
electron sheet density = 7.116e+12 cm^-2
mean silicon field = 0.852 MV/cm, level = 0.157 eV
electron mean depth: classical 0.496 nm, quantum 1.228 nm
quantum shift as added oxide thickness = 0.244 nm
fields: SiO2 4.21, HfO2 0.82 MV/cm (rough breakdown 10 and 4)
tunnel inputs: barriers 3.1, 1.5 eV; masses 0.5, 0.2 m_e (rough)
WKB exponent = 20.5, attempt rate = 3.3e+13 s^-1
leakage ~ 5e-02 A/cm^2; displacement at 0.1 V/s = 2.4e-07 A/cm^2
traps 1e+11 cm^-2 eV^-1: C_trap = 0.0160 uF/cm^2
C at the minimum's psi with traps = 0.1867 uF/cm^2
at 358 K: psi = 1.0143 V, C = 2.4172 uF/cm^2, C/C_stack = 0.9013
```
